# The Cubic Threshold Law for Silicon-to-Oxide Photoemission: a numerical check

```python
# Result under test: internal photoemission yield per absorbed photon
#   Y = A*B*(photon - barrier)**3 / 6   above threshold, zero below,
# for excited electrons N = A*(photon - E) and escape P = B*(E - barrier).
# N counts electrons near the interface moving in all directions, half of them
# away from it; "arrival" below means this count, not an arriving flux.
# Energies in eV from the silicon valence-band top at the interface.
# A: arrival slope (1/eV^2); B: escape slope (1/eV); excess = photon - barrier.
# Also tested: escape cone, other powers, image barrier, tunnelling, blur.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import beta as beta_function

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0

# Rough typical Si/SiO2 values and chosen round model parameters
barrier_zero_field = 4.3      # eV
gap = 1.12                    # eV, silicon
field_MV_cm = 0.5
thickness_nm = 100.0
eps_optical, eps_oxide, eps_silicon = 2.1, 3.9, 11.7
mass_oxide, mass_silicon = 0.5, 1.0
A = 0.05                      # 1/eV^2
escape_depth_nm = 2.0
temperature = 300.0           # K
absorbed_power = 10e-6        # W
breakdown_MV_cm = 10.0
lattice_nm = 0.543

# Image-force barrier: formulas against a numerical maximum
field = field_MV_cm * 0.1     # V/nm
image = q / (16 * np.pi * eps_optical * eps0) * 1e9   # eV nm


def potential(x):
    return -image / x - field * x


top = minimize_scalar(lambda x: -potential(x), bounds=(0.2, 20),
                      method="bounded", options={"xatol": 1e-9})
lowering = np.sqrt(q * field * 1e9 / (4 * np.pi * eps_optical * eps0))
x_top = np.sqrt(image / field)
assert abs(-potential(top.x) - lowering) < 1e-8
assert abs(top.x / x_top - 1) < 1e-4
step = 0.01
curvature_numeric = -(potential(x_top + step) - 2 * potential(x_top)
                      + potential(x_top - step)) / step**2
curvature = 2 * field / x_top
assert abs(curvature_numeric / curvature - 1) < 1e-3
hbar_omega = hbar * np.sqrt(curvature * q * 1e18 / (mass_oxide * m0)) / q
smear = hbar_omega / (2 * np.pi)

barrier = barrier_zero_field - lowering
K_barrier = barrier - gap
mass_ratio = mass_oxide / mass_silicon
B = mass_ratio / (4 * K_barrier)


def photo_yield(photon, arrival, escape):
    """Integral over electron energy of arrival times escape."""
    def integrand(E):
        return arrival(photon - E) * escape(E - barrier)
    edge = min(barrier, photon)
    low = quad(integrand, 0, edge, epsabs=1e-14, epsrel=1e-9, limit=200)[0]
    high = quad(integrand, edge, photon, epsabs=1e-14, epsrel=1e-9,
                limit=200)[0]
    return low + high


def linear_arrival(u):
    return A * max(u, 0.0)


def linear_escape(w):
    return B * max(w, 0.0)


def cone_escape(w):
    if w <= 0:
        return 0.0
    return 0.5 * (1 - np.sqrt(1 - mass_ratio * w / (K_barrier + w)))


def tunnel_escape(w):
    return B * smear * np.logaddexp(0.0, w / smear)


def cubic(excess):
    return A * B * excess**3 / 6


# Cubic law against direct quadrature, and zero yield below threshold
for excess in (0.1, 0.4, 1.0):
    direct = photo_yield(barrier + excess, linear_arrival, linear_escape)
    assert abs(direct / cubic(excess) - 1) < 1e-7
assert photo_yield(barrier - 0.1, linear_arrival, linear_escape) == 0

# Escape cone: count directions on a uniform grid of cos(theta)
n_dir = 400000
mu = (np.arange(n_dir) + 0.5) / n_dir
for w in (0.1, 0.5, 1.0):
    transverse = (K_barrier + w) * (1 - mu**2) / mass_ratio
    counted = 0.5 * np.mean(w - transverse >= 0)
    assert abs(counted / cone_escape(w) - 1) < 2e-3
curve_P = -(1 - mass_ratio / 4) / K_barrier
w = 0.01
assert abs(cone_escape(w) / (B * w) - 1 - curve_P * w) < 2e-5

# Second derivative of the yield equals A times escape probability
h, photon_mid = 0.02, barrier + 0.5
second = (photo_yield(photon_mid + h, linear_arrival, cone_escape)
          - 2 * photo_yield(photon_mid, linear_arrival, cone_escape)
          + photo_yield(photon_mid - h, linear_arrival, cone_escape)) / h**2
assert abs(second / (A * cone_escape(0.5)) - 1) < 1e-3

# The classical cone alone, without barrier-top tunnelling, gives exponent
# three close to threshold
y1, y2 = [photo_yield(barrier + e, linear_arrival, cone_escape)
          for e in (0.01, 0.02)]
exponent_near = np.log(y2 / y1) / np.log(2)
assert abs(exponent_near - 3) < 0.01

# Other powers of arrival and escape
for p, r in ((0, 1), (0.5, 1), (1, 1), (1, 1.5)):
    e = 0.7
    direct = quad(lambda w: (e - w)**p * w**r, 0, e)[0]
    assert abs(direct / (beta_function(p + 1, r + 1) * e**(p + r + 1))
               - 1) < 1e-6

# Curved arrival and escape functions
a1, b1, e = 0.3, -0.2, 0.8
direct = quad(lambda w: (e - w) * (1 + a1 * (e - w)) * w * (1 + b1 * w),
              0, e)[0]
assert abs(direct / (e**3 / 6) - 1 - (a1 + b1) * e / 2
           - a1 * b1 * e**2 / 5) < 1e-9

# Threshold error of a two-point cube-root line
e1, e2 = 0.05, 0.10
r1, r2 = [photo_yield(barrier + e, linear_arrival, cone_escape)**(1 / 3)
          for e in (e1, e2)]
error_direct = e1 - r1 * (e2 - e1) / (r2 - r1)
c = curve_P / 6
error_formula = c * e1 * e2 / (1 + c * (e1 + e2))
assert abs(error_direct / error_formula - 1) < 0.05

# Transmission of a parabolic barrier from the wave equation
# Length unit sqrt(hbar/(m*omega)); reduced energy is w/(hbar*omega)
for reduced in (-0.2, 0.0, 0.3):
    far = 12.0
    k = np.sqrt(far**2 + 2 * reduced)
    start = [1 / np.sqrt(k) + 0j,
             (1j * k - far / (2 * k**2)) / np.sqrt(k)]
    wave = solve_ivp(lambda x, y: [y[1], -(x**2 + 2 * reduced) * y[0]],
                     (far, -far), start, rtol=1e-8, atol=1e-10,
                     method="DOP853").y[:, -1]
    slope_part = wave[1] + (-far / (2 * k**2)) * wave[0]
    incoming = np.sqrt(k) / 2 * (wave[0] + slope_part / (1j * k))
    transmission = 1 / abs(incoming)**2
    assert abs(transmission - 1 / (1 + np.exp(-2 * np.pi * reduced))) < 2e-3

# Smeared escape from the angular integral, then its yield
w = 0.02
normal = w - (K_barrier + w) * (1 - mu**2) / mass_ratio
angular = 0.5 * np.mean(np.exp(-np.logaddexp(0.0, -normal / smear)))
assert abs(angular / tunnel_escape(w) - 1) < 0.02
e = 0.4
direct = photo_yield(barrier + e, linear_arrival, tunnel_escape)
assert abs(direct / (A * B * (e**3 + np.pi**2 * smear**2 * e) / 6)
           - 1) < 1e-5

# Silicon band bending and thermal blur: averages of quadrature yields
field_silicon = field_MV_cm * eps_oxide / eps_silicon
bend = field_silicon * 0.1 * escape_depth_nm
kT = const.k * temperature / q


def bent_cube(e):
    return e**3 + 3 * e**2 * bend + 6 * e * bend**2 + 6 * bend**3


nodes, weights = np.polynomial.laguerre.laggauss(6)
average = sum(wt * photo_yield(barrier + e + bend * x, linear_arrival,
                               linear_escape)
              for x, wt in zip(nodes, weights))
assert abs(average / (A * B * bent_cube(e) / 6) - 1) < 1e-6
nodes, weights = np.polynomial.hermite.hermgauss(6)
average = sum(wt * photo_yield(barrier + e + np.sqrt(2) * kT * x,
                               linear_arrival, linear_escape)
              for x, wt in zip(nodes, weights)) / np.sqrt(np.pi)
assert abs(average / (A * B * (e**3 + 3 * e * kT**2) / 6) - 1) < 1e-6

# Dark tunnelling from the conduction edge, triangular barrier
phi = barrier_zero_field - gap
assert field * thickness_nm > phi
kappa = np.sqrt(2 * mass_oxide * m0 * q) / hbar * 1e-9   # 1/(nm sqrt(eV))
dark = 4 * kappa * phi**1.5 / (3 * field)
dark_direct = 2 * kappa * quad(
    lambda x: np.sqrt(max(phi - field * x, 0.0)), 0, phi / field)[0]
assert abs(dark_direct / dark - 1) < 1e-6

# Worked example and fits of the cube-root line
photons = np.linspace(4.5, 5.1, 7)
excesses = photons - barrier


def fit_line(yields):
    roots = np.asarray(yields)**(1 / 3)
    slope, offset = np.polyfit(photons, roots, 1)
    misfit = np.max(np.abs(roots - slope * photons - offset)) / roots.max()
    return -offset / slope, 100 * misfit


ideal = np.array([photo_yield(v, linear_arrival, linear_escape)
                  for v in photons])
threshold, misfit = fit_line(ideal)
assert abs(threshold - barrier) < 1e-6 and misfit < 1e-4

sheet = eps_oxide * eps0 * field * 1e9 / q * 1e-18       # 1/nm^2
layer_share = sheet / (32 / lattice_nm**3 * escape_depth_nm)
layer_yield = layer_share * B * (excesses + gap)
root_yield = np.array([photo_yield(v, lambda u: A * np.sqrt(max(u, 0.0)),
                                   linear_escape) for v in photons])
cases = {
    "full escape cone": [photo_yield(v, linear_arrival, cone_escape)
                         for v in photons],
    "parabolic barrier-top transmission": [photo_yield(v, linear_arrival,
                                             tunnel_escape)
                                 for v in photons],
    "silicon band bending, uniform field": A * B * bent_cube(excesses) / 6,
    "thermal blur": A * B * (excesses**3 + 3 * excesses * kT**2) / 6,
    "A falling as 1/photon^2": ideal / photons**2,
    "square-root arrival": root_yield,
    "surface electron layer, if all within escape depth": ideal + layer_yield,
}
# The matching power 2/5 restores the barrier for square-root arrival
slope, offset = np.polyfit(photons, root_yield**0.4, 1)
assert abs(-offset / slope - barrier) < 1e-5

print(f"zero-field barrier: {barrier_zero_field:.3f} eV")
print(f"silicon gap: {gap:.2f} eV")
print(f"oxide field: {field_MV_cm:.2f} MV/cm")
print(f"oxide thickness: {thickness_nm:.0f} nm")
print(f"oxide voltage: {field * thickness_nm:.2f} V")
print(f"relative permittivities, oxide optical, oxide static, silicon: "
      f"{eps_optical}, {eps_oxide}, {eps_silicon}")
print(f"masses oxide, silicon: {mass_oxide}, {mass_silicon} m_e")
print(f"image lowering: {lowering:.4f} eV")
print(f"barrier maximum position: {x_top:.3f} nm")
print(f"barrier at field: {barrier:.4f} eV")
print(f"K_b: {K_barrier:.4f} eV")
print(f"arrival slope A: {A:.3f} 1/eV^2")
print(f"escape slope B: {B:.5f} 1/eV")
print(f"prefactor AB/6: {A * B / 6:.4e} 1/eV^3")
for v, y in zip(photons[::2], ideal[::2]):
    print(f"photon {v:.2f} eV: excess {v - barrier:.4f} eV, "
          f"yield {y:.4e}, cube root {y**(1 / 3):.5f}")
print(f"ideal fitted threshold: {threshold:.4f} eV")
print(f"fitted threshold plus lowering: {threshold + lowering:.4f} eV")
photon_current = 4.9
yield_current = photo_yield(photon_current, linear_arrival, linear_escape)
current = absorbed_power * yield_current / photon_current
print(f"absorbed power: {absorbed_power * 1e6:.1f} uW")
print(f"photocurrent at {photon_current:.1f} eV: {current * 1e9:.4f} nA")
print(f"cone exponent, excess 0.01 to 0.02 eV: {exponent_near:.4f}")
print(f"cone curvature beta: {curve_P:.4f} 1/eV")
print(f"barrier-top hbar*omega: {hbar_omega * 1e3:.2f} meV")
print(f"barrier-top smear s: {smear * 1e3:.2f} meV")
print(f"temperature: {temperature:.0f} K, kT: {kT * 1e3:.2f} meV")
print(f"silicon surface field: {field_silicon:.4f} MV/cm")
print(f"escape depth: {escape_depth_nm:.1f} nm")
print(f"mean band-bending gain d, uniform field: {bend * 1e3:.2f} meV")
print(f"surface electron density: {sheet * 1e14:.3e} 1/cm^2")
print(f"surface layer share of electrons, if all within escape depth: {layer_share:.3e}")
print(f"layer yield / cubic yield, if all within escape depth, at {photons[0]:.1f} eV: "
      f"{100 * layer_yield[0] / ideal[0]:.2f} %")
for name, yields in cases.items():
    fitted, misfit = fit_line(yields)
    print(f"{name}: threshold error {(fitted - barrier) * 1e3:+.1f} meV, "
          f"largest misfit {misfit:.3f} % of top root")
print(f"dark tunnelling exponent: {dark:.1f}")
print(f"rough breakdown field: {breakdown_MV_cm:.1f} MV/cm")
print(f"field / breakdown field: {field_MV_cm / breakdown_MV_cm:.3f}")
print("tests ok")
```

Running it gives:

```
zero-field barrier: 4.300 eV
silicon gap: 1.12 eV
oxide field: 0.50 MV/cm
oxide thickness: 100 nm
oxide voltage: 5.00 V
relative permittivities, oxide optical, oxide static, silicon: 2.1, 3.9, 11.7
masses oxide, silicon: 0.5, 1.0 m_e
image lowering: 0.1852 eV
barrier maximum position: 1.852 nm
barrier at field: 4.1148 eV
K_b: 2.9948 eV
arrival slope A: 0.050 1/eV^2
escape slope B: 0.04174 1/eV
prefactor AB/6: 3.4782e-04 1/eV^3
photon 4.50 eV: excess 0.3852 eV, yield 1.9874e-05, cube root 0.02709
photon 4.70 eV: excess 0.5852 eV, yield 6.9692e-05, cube root 0.04115
photon 4.90 eV: excess 0.7852 eV, yield 1.6836e-04, cube root 0.05522
photon 5.10 eV: excess 0.9852 eV, yield 3.3257e-04, cube root 0.06928
ideal fitted threshold: 4.1148 eV
fitted threshold plus lowering: 4.3000 eV
absorbed power: 10.0 uW
photocurrent at 4.9 eV: 0.3436 nA
cone exponent, excess 0.01 to 0.02 eV: 2.9979
cone curvature beta: -0.2922 1/eV
barrier-top hbar*omega: 90.72 meV
barrier-top smear s: 14.44 meV
temperature: 300 K, kT: 25.85 meV
silicon surface field: 0.1667 MV/cm
escape depth: 2.0 nm
mean band-bending gain d, uniform field: 33.33 meV
surface electron density: 1.078e+12 1/cm^2
surface layer share of electrons, if all within escape depth: 2.696e-05
layer yield / cubic yield, if all within escape depth, at 4.5 eV: 8.52 %
full escape cone: threshold error -18.8 meV, largest misfit 0.205 % of top root
parabolic barrier-top transmission: threshold error -2.3 meV, largest misfit 0.016 % of top root
silicon band bending, uniform field: threshold error -37.0 meV, largest misfit 0.024 % of top root
thermal blur: threshold error -2.2 meV, largest misfit 0.016 % of top root
A falling as 1/photon^2: threshold error -65.4 meV, largest misfit 0.662 % of top root
square-root arrival: threshold error -127.8 meV, largest misfit 0.616 % of top root
surface electron layer, if all within escape depth: threshold error -14.1 meV, largest misfit 0.171 % of top root
dark tunnelling exponent: 547.8
rough breakdown field: 10.0 MV/cm
field / breakdown field: 0.050
tests ok
```
